# Why power moments fail and Chebyshev moments work for recursion coefficients: a numerical check

```python
# Result under test: recursion coefficients a_n, b_n of a spectral measure mu on
# [-1,1] are exponentially sensitive to power moments m_k = int x^k dmu, while
# Chebyshev moments nu_k = int T_k dmu are benign if the density is bounded below
# by c/(pi sqrt(1-x^2)), c > 0. A spectral gap destroys this benign behaviour.
# x p_n = b_{n+1} p_{n+1} + a_n p_n + b_n p_{n-1}; h_n = (b_1...b_n)^2.
# Energies are in units of the half bandwidth.
import numpy as np
from mpmath import mp, mpf
from numpy.polynomial import chebyshev as C, polynomial as P

mp.dps = 60
N = 32
SITES = 200
BETA = mpf(6) / 10
c_low, c_high = 0.4, 1.6
UNIT = mpf(2) ** -53


def apply_chain(bonds, v):
    w = np.zeros_like(v)
    w[:-1] += bonds * v[1:]
    w[1:] += bonds * v[:-1]
    return w


def chain_moments(bonds, v, kmax):
    power, w = [], v.copy()
    for _ in range(kmax + 1):
        power.append(float(v @ w))
        w = apply_chain(bonds, w)
    old, new = v.copy(), apply_chain(bonds, v)
    cheb = [float(v @ old)]
    for _ in range(kmax):
        cheb.append(float(v @ new))
        old, new = new, 2 * apply_chain(bonds, new) - old
    return power, cheb


def lanczos(bonds, v, steps):
    basis, a, b = [v / np.linalg.norm(v)], [], [0.0]
    for _ in range(steps):
        w = apply_chain(bonds, basis[-1])
        a.append(float(basis[-1] @ w))
        for _ in range(2):  # full reorthogonalization, done twice
            Q = np.array(basis)
            w = w - Q.T @ (Q @ w)
        b.append(float(np.linalg.norm(w)))
        basis.append(w / b[-1])
    return np.array(a), np.array(b)


def hankel(m, size):
    return [[m[i + j] for j in range(size)] for i in range(size)]


def cheb_gram(nu, size):
    return [[(nu[i + j] + nu[abs(i - j)]) / 2 for j in range(size)]
            for i in range(size)]


def recursion(gram, chebyshev):
    """LDL^T factorization, then a_n and b_n^2; accepts floats or mpf."""
    A = [row[:] for row in gram]
    size = len(A)
    d, sub = [], [0]
    for j in range(size):
        d.append(A[j][j])
        for i in range(j + 1, size):
            factor = A[i][j] / d[j]
            if i == j + 1:
                sub.append(factor)
            for k in range(j + 1, i + 1):
                A[i][k] = A[i][k] - factor * A[k][j]
    ratio = [1, 1] + [2 if chebyshev else 1] * size
    b2 = [0] + [d[n] / d[n - 1] / ratio[n] ** 2 for n in range(1, size)]
    sigma = [sub[n] / ratio[n] for n in range(size)]
    a = [sigma[n + 1] - sigma[n] for n in range(size - 1)]
    return a, b2


def orthonormal(a, b, mulx, add):
    polys = [np.array([1.0])]
    for n in range(len(a)):
        new = add(mulx(polys[n]), -a[n] * polys[n])
        if n > 0:
            new = add(new, -b[n] * polys[n - 1])
        polys.append(new / b[n + 1])
    return polys


def response_b(p, n, mul, sub):
    return sub(mul(p[n], p[n]), mul(p[n - 1], p[n - 1]))


def response_a(p, b, n, mul, sub):
    return sub(b[n + 1] * mul(p[n], p[n + 1]), b[n] * mul(p[n - 1], p[n]))


def hankel_condition(m, size):
    e = mp.eigsy(mp.matrix(hankel(m, size)), eigvals_only=True)
    vals = [e[i] for i in range(size)]
    assert min(vals) > 0
    return float(max(vals) / min(vals))


def cheb_at_i(deg):
    r = np.sqrt(2.0)
    return ((1 + r) ** deg + (-1) ** deg * (r - 1) ** deg) / 2


def gram_condition(nu, size):
    return float(np.linalg.cond(np.array(cheb_gram(nu, size), dtype=float)))


# Uniform chain, start vector on two neighbouring sites
v = np.zeros(SITES)
v[SITES // 2], v[SITES // 2 + 1] = np.sqrt(0.9), np.sqrt(0.1)
bonds = np.full(SITES - 1, 0.5)
m_double, nu_double = chain_moments(bonds, v, 2 * N)
even = [mp.binomial(2 * j, j) / mpf(4) ** j for j in range(N + 2)]
m_exact = [even[k // 2] if k % 2 == 0 else BETA * even[(k + 1) // 2]
           for k in range(2 * N + 1)]
nu_exact = [mpf(1), BETA / 2] + [mpf(0)] * (2 * N - 1)
assert max(abs(x - y) for x, y in zip(m_double, m_exact)) < 1e-13
assert max(abs(x - y) for x, y in zip(nu_double, nu_exact)) < 1e-13

# Reference coefficients from high precision, checked by Lanczos
a_ref, b2_ref = recursion(hankel(m_exact, N + 1), False)
a_alt, b2_alt = recursion(cheb_gram(nu_exact, N + 1), True)
assert max(abs(x - y) for x, y in zip(b2_ref, b2_alt)) < mpf(10) ** -25
assert max(abs(x - y) for x, y in zip(a_ref, a_alt)) < mpf(10) ** -25
a = np.array([float(x) for x in a_ref])
b = np.array([float(mp.sqrt(x)) for x in b2_ref])
a_lan, b_lan = lanczos(bonds, v, N)
lanczos_error = max(np.max(abs(a - a_lan)), np.max(abs(b - b_lan)))
assert lanczos_error < 1e-12

print("Energies in half bandwidths; other numbers dimensionless")
print(f"beta = {float(BETA):.1f}, c = {c_low}, C = {c_high}")
print(f"a_0, a_1, a_2 = {a[0]:.6f}, {a[1]:.6f}, {a[2]:.6f}")
print(f"b_1, b_2, b_3 = {b[1]:.6f}, {b[2]:.6f}, {b[3]:.6f}")
print(f"max |Lanczos - reference|, n<={N}: {lanczos_error:.1e}")

# Hankel condition numbers and their universal lower bound
for deg in range(1, 16):
    coeff_sum = np.sum(abs(C.cheb2poly([0] * deg + [1])))
    assert abs(coeff_sum / cheb_at_i(deg) - 1) < 1e-12
box_power = [mpf(1) / (k + 1) if k % 2 == 0 else mpf(0)
             for k in range(2 * N + 1)]
conds = {}
print("size n | cond Hankel | lower bound | cond Chebyshev Gram")
for n in (5, 10, 15, 20, 25):
    bound = cheb_at_i(n - 1) ** 2 / ((n - 1) // 2 + 1)
    conds[n] = hankel_condition(m_exact, n)
    assert conds[n] >= bound
    if n <= 15:
        assert hankel_condition(box_power, n) >= bound
    print(f"{n:3d} | {conds[n]:.3e} | {bound:.3e} | "
          f"{gram_condition(nu_double, n):.4f}")
growth = (conds[25] / conds[20]) ** 0.2
assert 5.0 < growth < 6.5
for n in range(2, N + 2):
    assert gram_condition(nu_double, n) <= 2 * c_high / c_low + 1e-10
print(f"Hankel growth per row, n=20 to 25: {growth:.3f}")
print(f"(1+sqrt 2)^2 = {(1 + np.sqrt(2)) ** 2:.3f}")
print(f"Chebyshev Gram bound 2C/c = {2 * c_high / c_low:.1f}")

# Response formulas against finite differences in both moment bases
p_pow = orthonormal(a, b, P.polymulx, P.polyadd)
p_che = orthonormal(a, b, C.chebmulx, C.chebadd)
n_fd, step = 8, mpf(10) ** -20
for moments, gram, is_cheb, p, mul, sub in (
        (m_exact, hankel, False, p_pow, P.polymul, P.polysub),
        (nu_exact, cheb_gram, True, p_che, C.chebmul, C.chebsub)):
    formula_b = np.zeros(2 * n_fd + 2)
    formula_a = np.zeros(2 * n_fd + 2)
    rb = response_b(p, n_fd, mul, sub)
    ra = response_a(p, b, n_fd, mul, sub)
    formula_b[:len(rb)] = rb
    formula_a[:len(ra)] = ra
    diff_a, diff_b = [], []
    for k in range(2 * n_fd + 2):
        shifted = []
        for sign in (1, -1):
            trial = list(moments)
            trial[k] += sign * step
            shifted.append(recursion(gram(trial, n_fd + 2), is_cheb))
        (ap, bp), (am, bm) = shifted
        diff_a.append(float((ap[n_fd] - am[n_fd]) / (2 * step)))
        diff_b.append(float(mp.log(bp[n_fd] / bm[n_fd]) / (2 * step)))
    for diff, formula in ((diff_a, formula_a), (diff_b, formula_b)):
        assert np.max(abs(np.array(diff) - formula)) < 1e-9 * max(
            1, np.max(abs(formula)))

# Worst-case sensitivities: relative errors in m_k, absolute errors in nu_k
h = [mpf(1)]
for n in range(1, N + 1):
    h.append(h[-1] * b2_ref[n])
m_float = np.array([float(x) for x in m_exact])
sens_pow, sens_che = {}, {}
for n in range(1, N):
    rp = response_b(p_pow, n, P.polymul, P.polysub)
    rc = response_b(p_che, n, C.chebmul, C.chebsub)
    ra = response_a(p_che, b, n, C.chebmul, C.chebsub)
    sens_pow[n] = float(np.sum(abs(rp) * m_float[:len(rp)]))
    sens_che[n] = float(np.sum(abs(rc)))
    single = float(m_exact[2 * n] / h[n])
    assert single >= 4.0 ** (n - 1) * m_float[2 * n]
    assert sens_pow[n] >= single * (1 - 1e-10)
    assert sens_che[n] <= (8 * n - 2) / c_low
    assert np.sum(abs(ra)) <= (8 * n + 2) / c_low
print("Sensitivity of ln b_n^2")
print("n | m_2n/h_n | all power moments | all Chebyshev moments")
for n in (5, 10, 20, 30):
    print(f"{n:2d} | {float(m_exact[2*n]/h[n]):.3e} | "
          f"{sens_pow[n]:.3e} | {sens_che[n]:.4f}")

# Actual double-precision data; the power route uses 60-digit processing
_, b2_power = recursion(hankel([mpf(x) for x in m_double], N + 1), False)
a_cheb, b2_cheb = recursion(cheb_gram(nu_double, N + 1), True)
err_power = [0.0] + [float(abs(b2_power[n] / b2_ref[n] - 1))
                     for n in range(1, N + 1)]
err_cheb = [0.0] + [float(abs(b2_cheb[n] / b2_ref[n] - 1))
                    for n in range(1, N + 1)]
err_a = max(abs(x - y) for x, y in zip(a_cheb, a))
assert max(err_cheb) < 1e-12 and err_a < 1e-12
assert max(err_power[20:]) > 0.1
print("Relative error of b_n^2 from double-precision moments")
print("n | power, 60-digit processing | Chebyshev, double")
for n in (5, 10, 15, 20, 25):
    print(f"{n:2d} | {err_power[n]:.2e} | {err_cheb[n]:.2e}")
first_bad = next(n for n in range(1, N + 1) if err_power[n] > 0.01)
print(f"First n with power-route error above 1%: {first_bad}")
print(f"Chebyshev route, max error of b_n^2, n<={N}: {max(err_cheb):.1e}")
print(f"Chebyshev route, max error of a_n, n<{N}: {err_a:.1e}")

# The observed loss follows from the moment errors alone
n_pred = 10
rp = response_b(p_pow, n_pred, P.polymul, P.polysub)
moment_errors = np.array([float(mpf(m_double[k]) - m_exact[k])
                          for k in range(len(rp))])
predicted = float(rp @ moment_errors)
actual = float(b2_power[n_pred] / b2_ref[n_pred] - 1)
assert abs(predicted - actual) < 1e-3 * abs(actual)
print(f"n=10 signed error, predicted: {predicted:.4e}")
print(f"n=10 signed error, observed:  {actual:.4e}")

# One tiny relative decrease of the last moment can make b_n^2 negative
first_negative = None
for n in range(1, N + 1):
    trial = list(m_exact)
    trial[2 * n] *= 1 - UNIT
    if recursion(hankel(trial, n + 1), False)[1][n] < 0:
        first_negative = n
        break
assert first_negative is not None
assert UNIT * m_exact[2 * first_negative] > h[first_negative]
assert UNIT * m_exact[2 * first_negative - 2] < h[first_negative - 1]
print(f"Unit roundoff 2^-53 = {float(UNIT):.3e}")
print(f"First n with b_n^2 < 0 after that change of m_2n: {first_negative}")

# Uniform density: the lower density bound fails only at the band edges
box_cheb = [1.0 / (1 - k * k) if k % 2 == 0 else 0.0 for k in range(65)]
box_cond = [gram_condition(box_cheb, n) for n in (8, 16, 32)]
for small, large in zip(box_cond, box_cond[1:]):
    assert 1.5 < large / small < 3.0
print("Uniform density, cond Chebyshev Gram, n=8,16,32: "
      + ", ".join(f"{x:.2f}" for x in box_cond))

# Dimerized chain: a gap makes the Chebyshev route exponentially sensitive
t1, t2 = 0.6, 0.4
gap = t1 - t2
dimer_bonds = np.where(np.arange(SITES - 1) % 2 == 0, t1, t2)
site = np.zeros(SITES)
site[SITES // 2] = 1.0
_, nu_dimer = chain_moments(dimer_bonds, site, 2 * N)
a_dim, b_dim = lanczos(dimer_bonds, site, N)
p_dim = orthonormal(a_dim, b_dim, C.chebmulx, C.chebadd)
y0 = (1 + gap ** 2) / (1 - gap ** 2)
print(f"Dimerized chain: hoppings {t1}, {t2}; g = {gap:.1f}")
print("n=2m | cond Gram (size n+1) | bound | sensitivity | bound")
for half in (5, 10, 15):
    n = 2 * half
    t_gap = np.cosh(half * np.arccosh(y0))
    cond_dim = gram_condition(nu_dimer, n + 1)
    cond_bound = t_gap ** 2 / (half + 1)
    sens = np.sum(abs(response_b(p_dim, n, C.chebmul, C.chebsub)))
    assert abs(C.chebval(0.0, p_dim[n]) ** 2 / (2 * t_gap ** 2) - 1) < 1e-8
    assert cond_dim >= cond_bound
    assert sens >= 2 * t_gap ** 2 * (1 - 1e-8)
    print(f"{n:2d} | {cond_dim:.3e} | {cond_bound:.3e} | "
          f"{sens:.3e} | {2*t_gap**2:.3e}")

print("all assertions hold")
```

Printed output:

```
Energies in half bandwidths; other numbers dimensionless
beta = 0.6, c = 0.4, C = 1.6
a_0, a_1, a_2 = 0.300000, -0.117073, -0.014434
b_1, b_2, b_3 = 0.640312, 0.520976, 0.502426
max |Lanczos - reference|, n<=32: 1.1e-16
size n | cond Hankel | lower bound | cond Chebyshev Gram
  5 | 5.102e+02 | 9.633e+01 | 4.9704
 10 | 3.228e+06 | 3.881e+05 | 5.4773
 15 | 2.140e+10 | 1.631e+09 | 5.6048
 20 | 1.425e+14 | 8.778e+12 | 5.6566
 25 | 9.545e+17 | 4.542e+16 | 5.6829
Hankel growth per row, n=20 to 25: 5.824
(1+sqrt 2)^2 = 5.828
Chebyshev Gram bound 2C/c = 8.0
Sensitivity of ln b_n^2
n | m_2n/h_n | all power moments | all Chebyshev moments
 5 | 1.400e+02 | 1.450e+03 | 3.7028
10 | 1.026e+05 | 6.893e+06 | 3.7037
20 | 7.658e+10 | 2.205e+14 | 3.7037
30 | 6.570e+16 | 8.147e+21 | 3.7037
Relative error of b_n^2 from double-precision moments
n | power, 60-digit processing | Chebyshev, double
 5 | 1.03e-14 | 6.52e-17
10 | 3.06e-10 | 8.58e-17
15 | 2.74e-06 | 1.01e-16
20 | 7.39e-03 | 5.85e-19
25 | 4.70e+00 | 9.91e-24
First n with power-route error above 1%: 21
Chebyshev route, max error of b_n^2, n<=32: 1.7e-16
Chebyshev route, max error of a_n, n<32: 5.6e-17
n=10 signed error, predicted: 3.0590e-10
n=10 signed error, observed:  3.0590e-10
Unit roundoff 2^-53 = 1.110e-16
First n with b_n^2 < 0 after that change of m_2n: 29
Uniform density, cond Chebyshev Gram, n=8,16,32: 10.97, 21.14, 41.54
Dimerized chain: hoppings 0.6, 0.4; g = 0.2
n=2m | cond Gram (size n+1) | bound | sensitivity | bound
10 | 1.055e+01 | 2.487e+00 | 2.984e+01 | 2.984e+01
20 | 3.499e+02 | 7.562e+01 | 1.664e+03 | 1.664e+03
30 | 1.742e+04 | 2.996e+03 | 9.588e+04 | 9.588e+04
all assertions hold
```
